# Bath Temperature Nonuniformity and the Thickness of a Timed-Etch Silicon Membrane: a program that tests the result

```python
"""
Result under test: a silicon membrane is made by timed etching with rate
R(T) = A exp(-E/kT). If a reference site at temperature T loses depth D and
keeps thickness h, a site warmer by delta keeps
    h(delta) = h + D - D exp(E delta / (k T (T + delta)))
             ~ h - D alpha delta,   alpha = E/(k T^2).
Symbols: E activation energy (eV), k Boltzmann constant (eV/K), D removed
depth (um), h residual thickness (um), delta temperature difference (K).
Times are in minutes. The heat and transport estimates use SI units.
Transport data, reaction heat and etch rate are rough typical values for hot
concentrated potassium hydroxide on (100) silicon.
"""
import numpy as np
from scipy.constants import physical_constants, zero_Celsius
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq

k = physical_constants["Boltzmann constant in eV/K"][0]
molar_volume = physical_constants["molar volume of silicon"][0]
E, D, h, delta = 0.6, 500.0, 20.0, 0.5
T = zero_Celsius + 80.0
rate = 1.0                                   # um/min at T, rough


def sensitivity(energy, temperature):
    return energy / (k * temperature**2)


def thickness(difference):
    return h + D - D * np.exp(E * difference / (k * T * (T + difference)))


alpha = sensitivity(E, T)
linear_change = D * alpha * delta
second_order = 0.5 * D * (alpha * delta)**2 * (1 - 2 * k * T / E)

# --- Time integration of the etch at two sites -------------------------
times = np.linspace(0.0, 700.0, 140001)


def integrate_etch(common_shift, difference):
    """Stop when the reference site has lost D; return other site, time."""
    def depth(temperature):
        speed = rate * np.exp(-E / k * (1 / temperature - 1 / T))
        return cumulative_trapezoid(speed, times, initial=0.0)
    reference = depth(T + common_shift + 0 * times)
    other = depth(T + common_shift + difference + 0 * times)
    stop = np.interp(D, reference, times)
    return h + D - np.interp(stop, times, other), stop


steady_warm, etch_time = integrate_etch(0.0, delta)
steady_cold, _ = integrate_etch(0.0, -delta)
assert abs(steady_warm - thickness(delta)) < 1e-3
assert abs(steady_cold - thickness(-delta)) < 1e-3

# The remainder after two terms must be third order in delta.
remainders = []
for step in (delta, delta / 2):
    kept, _ = integrate_etch(0.0, step)
    two_terms = linear_change * step / delta + second_order * (step / delta)**2
    remainders.append((h - kept) - two_terms)
assert abs(remainders[0]) < 0.01
assert 6.5 < remainders[0] / remainders[1] < 9.5

# Fluctuating difference on top of a slow drift common to both sites.
drift = 1.0 * np.sin(2 * np.pi * times / 600)
fluctuating = delta * (1 + 0.8 * np.sin(2 * np.pi * times / 60))
kept_fluctuating, stop_time = integrate_etch(drift, fluctuating)
mean_difference = fluctuating[times <= stop_time].mean()
# 3 percent covers the second-order term and the drift of alpha.
assert abs((h - kept_fluctuating) / (D * alpha * mean_difference) - 1) < 0.03

# Positions 0.5 K warmer and 0.5 K colder than a steady reference site,
# exchanged halfway in a steady bath: first order cancels against that site.
exchanged = np.where(times < etch_time / 2, delta, -delta)
kept_exchanged, _ = integrate_etch(0.0, exchanged)
exchange_error = h - kept_exchanged
assert abs(exchange_error - second_order) < 0.01

# --- Etch-through and allowed difference -------------------------------
through = T / (1 - k * T / E * np.log(1 + h / D)) - T
through_search = brentq(lambda d: integrate_etch(0.0, d)[0], 0.1, 2.0)
assert abs(through - through_search) < 1e-4
allowed = 1.0 / (D * alpha)
assert abs(h - integrate_etch(0.0, allowed)[0] - 1.0) < 0.02

centred_warm, centred_cold = thickness(delta / 2), thickness(-delta / 2)
centred_spread = centred_cold - centred_warm
double_spread = steady_cold - steady_warm
assert abs(centred_spread / linear_change - 1) < 0.002

# --- Heat conduction along the wafer and reaction heat -----------------
wafer_width, membrane_width = 0.100, 0.002   # m
conductivity, face_transfer = 120.0, 1000.0  # W/(m K), W/(m2 K), rough
reaction_heat = 4.0e5                        # J/mol, rough
both_faces = 2 * face_transfer
sheet = conductivity * (D + h) * 1e-6
length = np.sqrt(sheet / both_faces)
cells = 400
dx = wafer_width / cells
x = (np.arange(cells) + 0.5) * dx
laplacian = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
             + np.diag(np.ones(cells - 1), -1))
laplacian[0, 0] = laplacian[-1, -1] = -1     # no heat through the rim
laplacian /= dx**2


def wafer_profile(bath, transfer, heating):
    matrix = np.diag(transfer) - sheet * laplacian
    return np.linalg.solve(matrix, transfer * bath + heating)


uniform = both_faces * np.ones(cells)
survival = {}
for wavelength in (2 * wafer_width, 0.010):
    bath = 0.5 * delta * np.cos(2 * np.pi * x / wavelength)
    solved = np.ptp(wafer_profile(bath, uniform, 0.0)) / np.ptp(bath)
    formula = 1 / (1 + (2 * np.pi * length / wavelength)**2)
    assert abs(solved / formula - 1) < 0.01
    survival[wavelength] = formula

heat_flux = rate * 1e-6 / 60 / molar_volume * reaction_heat
heat_rise = heat_flux / both_faces
uneven = both_faces * (1 + 0.1 * np.cos(np.pi * x / wafer_width))
heat_spread = np.ptp(wafer_profile(0 * x, uneven, heat_flux))
estimate = 0.2 * heat_rise * survival[2 * wafer_width]
assert abs(heat_spread / estimate - 1) < 0.03
heat_error = D * alpha * heat_spread

# Variation inside one membrane if the wafer's linear temperature profile
# continues unchanged through it. A thinned region conducts less heat, so its
# gradient can be steeper.
inside_difference = delta * membrane_width / wafer_width
inside = linear_change * membrane_width / wafer_width
assert abs(h - integrate_etch(0.0, inside_difference)[0] - inside) < 0.002

# --- Reactant supply through a stagnant cavity -------------------------
diffusivity, hydroxide = 3e-9, 7000.0        # m2/s, mol/m3, rough
E_supply = 0.2                               # eV, rough
supply_flux = diffusivity * hydroxide / (2 * D * 1e-6)   # two OH- per Si
supply_limit = supply_flux * molar_volume * 60e6         # um/min
f = rate / supply_limit
E_effective = (1 - f) * E + f * E_supply


def log_balanced_rate(temperature):
    shift = 1 / temperature - 1 / T
    surface = rate / (1 - f) * np.exp(-E / k * shift)
    supply = supply_limit * np.exp(-E_supply / k * shift)
    s = brentq(lambda c: surface * c - supply * (1 - c), 0, 1, xtol=1e-14)
    return np.log(surface * s)


slope = (log_balanced_rate(T + 0.05) - log_balanced_rate(T - 0.05)) / 0.1
assert abs(k * T**2 * slope - E_effective) < 1e-5
supply_error = linear_change * (1 - E_effective / E)

# --- Water concentration at fixed hydroxide, rough fourth-order law ----
water_difference, water_order = 1e-3, 4
water_error = D * water_order * water_difference
direct_water = D * ((1 + water_difference)**water_order - 1)
assert abs(direct_water / water_error - 1) < 0.01
incoming_variation = 2.0                     # um, rough


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("activation energy", E, "eV")
show("bath temperature", T, "K")
show("removed depth", D, "um", 0)
show("nominal residual thickness", h, "um", 0)
show("temperature difference", delta, "K")
show("rough etch rate", rate, "um/min")
show("etch time", etch_time, "min", 1)
show("E/(kT)", E / (k * T), "(no unit)")
show("rate sensitivity alpha", 100 * alpha, "percent per K", 3)
show("relative rate change, linear", 100 * alpha * delta, "percent", 3)
show("amplification D/h", D / h, "(no unit)", 1)
show("thickness change, linear", linear_change, "um")
show("linear change / nominal thickness", 100 * linear_change / h,
     "percent", 1)
show("second-order term", second_order, "um", 3)
show("thickness, site 0.5 K warmer", thickness(delta), "um")
show("thickness, site 0.5 K colder", thickness(-delta), "um")
show("thickness, site 0.25 K warmer", centred_warm, "um")
show("thickness, site 0.25 K colder", centred_cold, "um")
show("spread for +-0.25 K", centred_spread, "um")
show("spread for +-0.5 K", double_spread, "um")
for celsius in (60, 90):
    value = D * delta * sensitivity(E, zero_Celsius + celsius)
    show(f"linear change at {celsius} C", value, "um")
for energy in (0.55, 0.65):
    value = D * delta * sensitivity(energy, T)
    show(f"linear change at 80 C for E = {energy} eV", value, "um")
show("difference allowed for 1 um", allowed, "K", 4)
show("difference that etches through", through, "K", 3)
show("mean of fluctuating difference", mean_difference, "K", 3)
show("change with fluctuation and drift", h - kept_fluctuating, "um")
show("change against steady site after exchange", exchange_error, "um", 3)
show("wafer width", wafer_width * 1e3, "mm", 0)
show("membrane width", membrane_width * 1e3, "mm", 0)
show("variation inside one membrane, unchanged gradient", inside, "um")
show("rough silicon conductivity", conductivity, "W/(m K)", 0)
show("rough heat transfer per face", face_transfer, "W/(m2 K)", 0)
show("thermal smoothing length", length * 1e3, "mm")
show("surviving part, 200 mm wavelength",
     100 * survival[2 * wafer_width], "percent", 1)
show("surviving part, 10 mm wavelength", 100 * survival[0.010], "percent", 1)
show("rough reaction heat", reaction_heat / 1e3, "kJ/mol", 0)
show("reaction heat flux", heat_flux, "W/m2", 0)
show("common temperature rise", heat_rise, "K", 3)
show("spread from +-10 percent uneven cooling", heat_spread, "K", 3)
show("thickness change from uneven cooling", heat_error, "um")
show("rough hydroxide diffusivity", diffusivity * 1e9, "1e-9 m2/s", 1)
show("rough hydroxide concentration", hydroxide / 1e3, "mol/L", 1)
show("rough activation energy of supply", E_supply, "eV")
show("supply-limited rate, stagnant cavity", supply_limit, "um/min", 1)
show("rate / supply limit f", f, "(no unit)", 3)
show("effective activation energy", E_effective, "eV", 3)
show("reduction of change by supply", supply_error, "um")
show("assumed water difference", 100 * water_difference, "percent", 1)
show("thickness change from water, fixed hydroxide", water_error, "um")
show("rough incoming thickness variation", incoming_variation, "um", 1)
print("done: every assertion held")
```

It prints:

```
activation energy: 0.60 eV
bath temperature: 353.15 K
removed depth: 500 um
nominal residual thickness: 20 um
temperature difference: 0.50 K
rough etch rate: 1.00 um/min
etch time: 500.0 min
E/(kT): 19.72 (no unit)
rate sensitivity alpha: 5.583 percent per K
relative rate change, linear: 2.791 percent
amplification D/h: 25.0 (no unit)
thickness change, linear: 13.96 um
linear change / nominal thickness: 69.8 percent
second-order term: 0.175 um
thickness, site 0.5 K warmer: 5.87 um
thickness, site 0.5 K colder: 33.78 um
thickness, site 0.25 K warmer: 12.98 um
thickness, site 0.25 K colder: 26.94 um
spread for +-0.25 K: 13.96 um
spread for +-0.5 K: 27.92 um
linear change at 60 C: 15.68 um
linear change at 90 C: 13.20 um
linear change at 80 C for E = 0.55 eV: 12.79 um
linear change at 80 C for E = 0.65 eV: 15.12 um
difference allowed for 1 um: 0.0358 K
difference that etches through: 0.704 K
mean of fluctuating difference: 0.509 K
change with fluctuation and drift: 14.44 um
change against steady site after exchange: 0.175 um
wafer width: 100 mm
membrane width: 2 mm
variation inside one membrane, unchanged gradient: 0.28 um
rough silicon conductivity: 120 W/(m K)
rough heat transfer per face: 1000 W/(m2 K)
thermal smoothing length: 5.59 mm
surviving part, 200 mm wavelength: 97.0 percent
surviving part, 10 mm wavelength: 7.5 percent
rough reaction heat: 400 kJ/mol
reaction heat flux: 553 W/m2
common temperature rise: 0.276 K
spread from +-10 percent uneven cooling: 0.054 K
thickness change from uneven cooling: 1.51 um
rough hydroxide diffusivity: 3.0 1e-9 m2/s
rough hydroxide concentration: 7.0 mol/L
rough activation energy of supply: 0.20 eV
supply-limited rate, stagnant cavity: 15.2 um/min
rate / supply limit f: 0.066 (no unit)
effective activation energy: 0.574 eV
reduction of change by supply: 0.61 um
assumed water difference: 0.1 percent
thickness change from water, fixed hydroxide: 2.00 um
rough incoming thickness variation: 2.0 um
done: every assertion held
```
